**Auger parameter of Al: cancellation of a uniform potential and the factor of two in relaxation**

The modified Auger parameter is α' = E_K(KL23L23) + E_B(2p). For equivalent core holes in a linearly responding environment, the line shifts are U − R and −U + 3R, so α' shifts by 2R. U is the potential energy of a unit positive charge in the unrelaxed environment, and R is the energy released when the environment relaxes around one core hole. The program computes Hartree–Fock energies of Al³⁺ with explicit core holes and asserts that fixed charges which move each line by 90.945 eV leave α' unchanged within 0.002 eV. In a distorted shell of polarizable neighbours it asserts agreement with point-charge electrostatics: α' shifts by 6.634 eV, against a predicted 6.635 eV. For 2p holes of fixed orientation it asserts the unequal-hole formula within 0.05 eV; the output shows 6.714 against 6.751 eV. It also asserts the image series for a film against a numerical boundary-value solution, the mean emission depth against quadrature, and the weak-coupling limit of a charge-transfer model against diagonalization. The film example gives a shift of 0.156 eV, which falls to −0.009 eV when a 0.8 nm SiO2 layer is inserted.

## Numerical check

```python
"""Auger parameter: alpha = E_K(KL23L23) + E_B(2p).
Result under test: a uniform potential cancels in alpha, and for equivalent
point-like core holes in a linearly responding environment
    shift(E_B) = U - R,  shift(E_K) = -U + 3 R,  shift(alpha) = 2 R.
U: potential energy of a unit positive charge in the unrelaxed environment.
R: energy released when the environment relaxes around one core hole.
For unequal 1s and 2p holes (labels s and p) the general form is
    shift(alpha) = U_s - U_p + 3 R_p - R_s.
Quantum test: Hartree-Fock Al3+ (s and p functions) with explicit core holes.
Film test: image screening in vacuum / film / silicon.
Atomic units inside the ion part; eV and nm in the film part.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from pyscf import gto

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10      # angstrom
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm
Z = 13

# ---------- ion: integrals ----------
n_s, n_p = 15, 9
basis = [[0, [0.4 * 2.4**k, 1.0]] for k in range(n_s)]
basis += [[1, [0.4 * 2.4**k, 1.0]] for k in range(n_p)]
mol = gto.M(atom="Al 0 0 0", basis={"Al": basis}, charge=3, spin=0,
            unit="Bohr", verbose=0)
n = mol.nao_nr()
S = mol.intor("int1e_ovlp")
h_core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
eri = mol.intor("int2e", aosym="s1").reshape(n, n, n, n)
eri_J = eri.reshape(n * n, n * n)
eri_K = np.ascontiguousarray(eri.transpose(0, 3, 1, 2)).reshape(n * n, n * n)
blocks = {"s": np.arange(n_s)}
for m, name in enumerate("xyz"):
    blocks[name] = np.arange(n_s + m, n, 3)
s_val, s_vec = np.linalg.eigh(S)
X = s_vec / np.sqrt(s_val) @ s_vec.T


def inverse_distance(point):
    with mol.with_rinv_origin(tuple(point)):
        return mol.intor("int1e_rinv")


class Environment:
    """Six neighbours with fixed charge and isotropic polarizability."""

    def __init__(self, d_plane, d_axis, charge, polarizability):
        d = np.array([d_plane, d_plane, d_axis])
        self.sites = np.vstack([np.diag(d), -np.diag(d)])
        r = np.linalg.norm(self.sites, axis=1)
        self.unit_field = (self.sites / r[:, None]**3).ravel()
        self.fixed_potential = charge * np.sum(1 / r)
        self.h = -charge * sum(inverse_distance(p) for p in self.sites)
        self.e_nuc = Z * self.fixed_potential
        self.fixed_field = np.zeros(18)
        self.A = np.zeros((18, 18))
        self.G = np.zeros((18, n, n))
        if polarizability == 0:
            return
        step = 1e-3
        inv_A = np.eye(18) / polarizability
        for i, p in enumerate(self.sites):
            for c in range(3):
                dp = step * np.eye(3)[c]
                self.G[3 * i + c] = (inverse_distance(p + dp)
                                     - inverse_distance(p - dp)) / (2 * step)
            for j, q in enumerate(self.sites):
                if i != j:
                    v = p - q
                    dist = np.linalg.norm(v)
                    self.fixed_field[3*i:3*i+3] += charge * v / dist**3
                    T = (3 * np.outer(v, v) - dist**2 * np.eye(3)) / dist**5
                    inv_A[3*i:3*i+3, 3*j:3*j+3] -= T
        assert np.linalg.eigvalsh(inv_A).min() > 0
        self.A = np.linalg.inv(inv_A)


def scf(env, holes=(), start=None, frozen_field=None):
    """Unrestricted HF. holes: (spin, block) pairs, removing the lowest
    orbital of that block. frozen_field: keep the dipoles it induces."""
    D = np.zeros((2, n, n)) if start is None else start.copy()
    focks, errors = [], []
    for cycle in range(200):
        Dt = D[0] + D[1]
        J = (eri_J @ Dt.ravel()).reshape(n, n)
        K = [(eri_K @ D[s].ravel()).reshape(n, n) for s in (0, 1)]
        field = (Z * env.unit_field + env.fixed_field
                 + env.G.reshape(18, -1) @ Dt.ravel())
        if frozen_field is None:
            dipoles = env.A @ field
            e_pol = -0.5 * field @ dipoles
        else:
            dipoles = env.A @ frozen_field
            e_pol = -dipoles @ field + 0.5 * dipoles @ frozen_field
        h = h_core + env.h
        energy = (np.sum(Dt * (h + 0.5 * J)) + env.e_nuc + e_pol
                  - 0.5 * sum(np.sum(D[s] * K[s]) for s in (0, 1)))
        common = h + J - np.tensordot(dipoles, env.G, axes=1)
        F = np.array([common - K[s] for s in (0, 1)])
        err = np.array([X @ (F[s] @ D[s] @ S - S @ D[s] @ F[s]) @ X
                        for s in (0, 1)])
        if cycle > 1 and np.abs(err).max() < 1e-6:
            return energy, D, field
        if cycle > 0:
            focks, errors = (focks + [F])[-6:], (errors + [err])[-6:]
            k = len(focks)
            if k > 1:
                B = np.zeros((k + 1, k + 1))
                B[:k, :k] = [[np.sum(a * b) for b in errors] for a in errors]
                B[:k, :k] /= B[:k, :k].max()
                B[k, :k] = B[:k, k] = 1
                rhs = np.eye(k + 1)[k]
                c = np.linalg.lstsq(B, rhs, rcond=None)[0][:k]
                F = sum(ci * fi for ci, fi in zip(c, focks))
        D = np.zeros((2, n, n))
        for s in (0, 1):
            for name, idx in blocks.items():
                sub = np.ix_(idx, idx)
                C = eigh(F[s][sub], S[sub])[1]
                occupied = [0, 1] if name == "s" else [0]
                if (s, name) in holes:
                    occupied = occupied[1:]
                C = C[:, occupied]
                D[s][sub] = C @ C.T
    raise RuntimeError("SCF not converged")


def singlet_pair(env, a, b, start):
    """Two 2p holes in orbitals a and b, spin-projected to the singlet D."""
    mixed = scf(env, ((0, a), (1, b)), start)[0]
    triplet = scf(env, ((0, a), (0, b)), start)[0]
    return 2 * mixed - triplet


def spectrum(env, axial=False):
    """Orientation-averaged line energies; keys ending in _fix hold the
    2p holes in the in-plane orbitals. In a shell stretched along z, x and y
    are equivalent, so one of them carries the weight of both."""
    e0, D0, field0 = scf(env)
    e1s = scf(env, ((0, "s"),), D0)[0]
    e_x = scf(env, ((0, "x"),), D0)[0]
    e_xy = singlet_pair(env, "x", "y", D0)
    e_z, e_xz = e_x, e_xy
    if axial:
        e_z = scf(env, ((0, "z"),), D0)[0]
        e_xz = singlet_pair(env, "x", "z", D0)
    e2p, e_1D = (2 * e_x + e_z) / 3, (e_xy + 2 * e_xz) / 3
    out = {"B1s": e1s - e0, "B2p": e2p - e0, "K": e1s - e_1D,
           "B2p_fix": e_x - e0, "K_fix": e1s - e_xy}
    out = {key: val * HARTREE for key, val in out.items()}
    out["alpha"] = out["K"] + out["B2p"]
    out["alpha_fix"] = out["K_fix"] + out["B2p_fix"]
    return out, {"s": e1s, "x": e_x, "z": e_z}, D0, field0


d_reg, d_plane, d_axis = 1.90, 1.86, 1.97      # angstrom
q_site, pol = -2.0, 1.5                      # e, angstrom^3
free = spectrum(Environment(d_reg / BOHR, d_reg / BOHR, 0.0, 0.0))[0]
env_u = Environment(d_reg / BOHR, d_reg / BOHR, q_site, 0.0)
uniform = spectrum(env_u)[0]
env_p = Environment(d_plane / BOHR, d_axis / BOHR, q_site, pol / BOHR**3)
solid, relaxed, D0, field0 = spectrum(env_p, axial=True)
shift_u = {k: uniform[k] - free[k] for k in free}
shift_p = {k: solid[k] - free[k] for k in free}

# uniform potential: large opposite line shifts, no change of alpha
u_point = env_u.fixed_potential * HARTREE
assert abs(shift_u["B2p"] - u_point) < 2e-3
assert abs(shift_u["K"] + u_point) < 2e-3
assert abs(shift_u["alpha"]) < 2e-3 and abs(u_point) > 50

# point-charge prediction for the charged polarizable shell
f1 = env_p.unit_field
R_point = 0.5 * f1 @ env_p.A @ f1 * HARTREE
dip0 = env_p.A @ (3 * f1 + env_p.fixed_field)
U_point = (env_p.fixed_potential - dip0 @ f1) * HARTREE
# relaxation from its definition: dipoles frozen at ground-state values
R_def = {b: (scf(env_p, ((0, b),), D0, field0)[0] - relaxed[b]) * HARTREE
         for b in ("s", "x", "z")}
R_1s, R_2px = R_def["s"], R_def["x"]
R_2p = (2 * R_def["x"] + R_def["z"]) / 3
# what remains after averaging is second order in the 2p-hole quadrupole
assert abs(R_1s - R_point) < 0.02 and abs(R_2p - R_point) < 0.05
assert abs(shift_p["B1s"] - (U_point - R_point)) < 0.05
assert abs(shift_p["B2p"] - (U_point - R_point)) < 0.05
assert abs(shift_p["K"] - (-U_point + 3 * R_point)) < 0.08
assert abs(shift_p["alpha"] - 2 * R_1s) < 0.08 and R_1s > 1
# 2p holes of fixed orientation: not equivalent to the 1s hole
U_difference = (shift_p["B1s"] + R_1s) - (shift_p["B2p_fix"] + R_2px)
alpha_unequal = U_difference + 3 * R_2px - R_1s
assert abs(shift_p["alpha_fix"] - alpha_unequal) < 0.05

# ---------- film: image screening ----------


def image_series(z, t, eps_film, eps_sub):
    """Image potential at depth z, in units of q/(4 pi eps0 eps_film)."""
    a = (eps_film - 1) / (eps_film + 1)
    b = (eps_film - eps_sub) / (eps_film + eps_sub)
    total = 0.0
    for m in range(80):
        total += (a * b)**m * (a / (2*z + 2*m*t) + b / (2*(t-z) + 2*m*t))
        if m:
            total += (a * b)**m / (m * t)
    return total


def image_boundary(z, eps, widths):
    """Same potential from matching at every interface; source in layer 1.
    eps: all layers from vacuum to substrate; widths: finite layers only."""
    N = len(eps)
    w = [0.0] + list(widths) + [0.0]

    def integrand(k):
        M, rhs = np.zeros((2*N - 2, 2*N - 2)), np.zeros(2*N - 2)
        for m in range(N - 1):
            left, right = m, m + 1
            M[2*m, 2*left], M[2*m+1, 2*left] = 1, eps[left]
            if left > 0:
                g = np.exp(-k * w[left])
                M[2*m, 2*left-1], M[2*m+1, 2*left-1] = g, -eps[left] * g
            M[2*m, 2*right-1], M[2*m+1, 2*right-1] = -1, eps[right]
            if right < N - 1:
                g = np.exp(-k * w[right])
                M[2*m, 2*right], M[2*m+1, 2*right] = -g, -eps[right] * g
        top, bottom = np.exp(-k * z), np.exp(-k * (w[1] - z))
        rhs[0], rhs[1] = top, eps[1] * top
        rhs[2], rhs[3] = -bottom, eps[1] * bottom
        c = np.linalg.solve(M, rhs)
        return c[1] * top + c[2] * bottom

    return quad(integrand, 0, 5, limit=200)[0] + quad(integrand, 5, 50,
                                                     limit=200)[0]


t_film, eps_film, eps_si = 4.0, 4.0, 12.0
gap_near, z_mid, u_ext = 0.5, 2.0, 1.5
z_near = t_film - gap_near
for z in (0.5, z_mid, z_near):
    direct = image_boundary(z, [1, eps_film, eps_si], [t_film])
    assert abs(direct - image_series(z, t_film, eps_film, eps_si)) < 1e-5


def relaxation(z):
    return -0.5 * COULOMB / eps_film * image_series(z, t_film, eps_film, eps_si)


R_near, R_mid = relaxation(z_near), relaxation(z_mid)
dR = R_near - R_mid
dB, dK = u_ext - dR, -u_ext + 3 * dR
d_alpha = dB + dK
u_back = dB + d_alpha / 2
alpha_far = 2 * (relaxation(z_near - 0.1) - R_mid)
alpha_close = 2 * (relaxation(z_near + 0.1) - R_mid)
eps_il, t_il = 2.1, 0.8
stack = [1, eps_film, eps_il, eps_si]
R_il = [-0.5 * COULOMB / eps_film * image_boundary(z, stack, [t_film, t_il])
        for z in (z_near, z_mid)]
alpha_il = 2 * (R_il[0] - R_il[1])

# ---------- nonuniform potential and unequal escape depths ----------
lam_photo, lam_auger, field_MV = 6.0, 2.0, 2.0
field_V_nm = field_MV * 1e6 * 1e2 * 1e-9


def mean_depth(lam):
    return lam - t_film / np.expm1(t_film / lam)


z_photo, z_auger = mean_depth(lam_photo), mean_depth(lam_auger)
for lam, zm in ((lam_photo, z_photo), (lam_auger, z_auger)):
    top = quad(lambda x: x * np.exp(-x / lam), 0, t_film)[0]
    assert abs(top / quad(lambda x: np.exp(-x / lam), 0, t_film)[0] - zm) < 1e-8
alpha_field = field_V_nm * (z_photo - z_auger)

# ---------- nonlinear charge-transfer screening ----------
gap_ct, hop, U_cv, n_el = 10.0, 1.5, 3.0, 12


def ct_energies(U):
    """Exact energies and relaxation energies W for 0, 1, 2 core holes."""
    H = [np.array([[0, hop], [hop, gap_ct - q * U]]) for q in range(3)]
    ground = np.linalg.eigh(H[0])[1][:, 0]
    E = np.array([np.linalg.eigvalsh(M)[0] for M in H])
    return E, np.array([ground @ M @ ground for M in H]) - E


W_small = ct_energies(0.05)[1]
R_linear = 0.05**2 * hop**2 / (gap_ct**2 + 4 * hop**2)**1.5
assert abs(W_small[1] / R_linear - 1) < 0.01
assert abs(W_small[2] / (4 * W_small[1]) - 1) < 0.01
E_ct, W_ct = ct_energies(U_cv)
alpha_ct = n_el * (2 * E_ct[1] - E_ct[0] - E_ct[2])
twice_W = n_el * 2 * W_ct[1]

# ---------- recoil and time scales ----------
mass_ratio = const.m_e / (26.98 * const.atomic_mass)
E_photo, E_auger, width_1s, phonon = 5340.0, 1390.0, 0.4, 0.07
recoil_p, recoil_a = E_photo * mass_ratio, E_auger * mass_ratio
lifetime = const.hbar / (width_1s * const.e) * 1e15
period = const.h / (phonon * const.e) * 1e15

print("AL3+ ION, HARTREE-FOCK")
print(f"free ion E_B(1s)                  {free['B1s']:.2f} eV")
print(f"free ion E_B(2p)                  {free['B2p']:.2f} eV")
print(f"free ion E_K(KL23L23 1D)          {free['K']:.2f} eV")
print(f"free ion alpha                    {free['alpha']:.2f} eV")
print(f"regular shell: distance           {d_reg:.2f} angstrom")
print(f"neighbour charge                  {q_site:.1f} e")
print(f"point potential energy U          {u_point:.3f} eV")
print(f"shift E_B(2p)                     {shift_u['B2p']:.3f} eV")
print(f"shift E_K                         {shift_u['K']:.3f} eV")
print(f"shift alpha                       {shift_u['alpha']:.5f} eV")
print(f"distorted shell: 4 at, 2 at       {d_plane:.2f}, {d_axis:.2f} angstrom")
print(f"neighbour polarizability          {pol:.1f} angstrom^3")
print(f"U from point charges              {U_point:.3f} eV")
print(f"R from point charges              {R_point:.3f} eV")
print(f"R frozen dipoles, 1s hole         {R_1s:.3f} eV")
print(f"R frozen dipoles, 2p average      {R_2p:.3f} eV")
print(f"shift E_B(1s)                     {shift_p['B1s']:.3f} eV")
print(f"shift E_B(2p), average            {shift_p['B2p']:.3f} eV")
print(f"predicted U - R                   {U_point - R_point:.3f} eV")
print(f"shift E_K, average                {shift_p['K']:.3f} eV")
print(f"predicted -U + 3R                 {-U_point + 3*R_point:.3f} eV")
print(f"shift alpha, average              {shift_p['alpha']:.3f} eV")
print(f"predicted 2R                      {2*R_point:.3f} eV")
print(f"in-plane 2p hole: R               {R_2px:.3f} eV")
print(f"in-plane 2p hole: U_s - U_p       {U_difference:.3f} eV")
print(f"in-plane 2p holes: shift alpha    {shift_p['alpha_fix']:.3f} eV")
print(f"unequal-hole formula              {alpha_unequal:.3f} eV")
print("FILM EXAMPLE")
print(f"thickness, near gap, mid depth    {t_film}, {gap_near}, {z_mid} nm")
print(f"optical permittivity film, Si     {eps_film}, {eps_si}")
print(f"R change vs bulk film, near Si    {R_near:.4f} eV")
print(f"R change vs bulk film, mid-film   {R_mid:.4f} eV")
print(f"Delta R near minus mid            {dR:.4f} eV")
print(f"applied potential energy          {u_ext:.3f} eV")
print(f"Delta E_B                         {dB:.4f} eV")
print(f"Delta E_K                         {dK:.4f} eV")
print(f"Delta alpha                       {d_alpha:.4f} eV")
print(f"recovered potential energy        {u_back:.4f} eV")
print("NEGLECTED EFFECTS")
print(f"Delta alpha, Si gap 0.1 nm more   {alpha_far:.4f} eV")
print(f"Delta alpha, Si gap 0.1 nm less   {alpha_close:.4f} eV")
print(f"SiO2 layer: width, permittivity   {t_il} nm, {eps_il}")
print(f"Delta alpha with SiO2 layer       {alpha_il:.4f} eV")
print(f"field                             {field_MV:.1f} MV/cm")
print(f"voltage across film               {field_V_nm*t_film:.2f} V")
print(f"escape lengths photo, Auger       {lam_photo}, {lam_auger} nm")
print(f"mean depths photo, Auger          {z_photo:.3f}, {z_auger:.3f} nm")
print(f"alpha error from field            {alpha_field:.4f} eV")
print(f"charge transfer: gap, hop, U_cv   {gap_ct}, {hop}, {U_cv} eV")
print(f"number of screening electrons     {n_el}")
print(f"charge-transfer part of alpha     {alpha_ct:.3f} eV")
print(f"twice one-hole relaxation         {twice_W:.3f} eV")
print(f"W(2) / (4 W(1))                   {W_ct[2]/(4*W_ct[1]):.3f}")
print(f"kinetic energies photo, Auger     {E_photo:.0f}, {E_auger:.0f} eV")
print(f"recoil energies photo, Auger      {recoil_p:.3f}, {recoil_a:.3f} eV")
print(f"1s width, phonon energy           {width_1s}, {phonon} eV")
print(f"1s hole lifetime, phonon period   {lifetime:.2f}, {period:.1f} fs")
print("tests ok")
```

Output:

```
AL3+ ION, HARTREE-FOCK
free ion E_B(1s)                  1605.18 eV
free ion E_B(2p)                  118.54 eV
free ion E_K(KL23L23 1D)          1329.08 eV
free ion alpha                    1447.61 eV
regular shell: distance           1.90 angstrom
neighbour charge                  -2.0 e
point potential energy U          -90.945 eV
shift E_B(2p)                     -90.945 eV
shift E_K                         90.945 eV
shift alpha                       0.00001 eV
distorted shell: 4 at, 2 at       1.86, 1.97 angstrom
neighbour polarizability          1.5 angstrom^3
U from point charges              -89.126 eV
R from point charges              3.318 eV
R frozen dipoles, 1s hole         3.317 eV
R frozen dipoles, 2p average      3.322 eV
shift E_B(1s)                     -92.443 eV
shift E_B(2p), average            -92.448 eV
predicted U - R                   -92.443 eV
shift E_K, average                99.082 eV
predicted -U + 3R                 99.078 eV
shift alpha, average              6.634 eV
predicted 2R                      6.635 eV
in-plane 2p hole: R               3.338 eV
in-plane 2p hole: U_s - U_p       0.053 eV
in-plane 2p holes: shift alpha    6.714 eV
unequal-hole formula              6.751 eV
FILM EXAMPLE
thickness, near gap, mid depth    4.0, 0.5, 2.0 nm
optical permittivity film, Si     4.0, 12.0
R change vs bulk film, near Si    0.0856 eV
R change vs bulk film, mid-film   0.0077 eV
Delta R near minus mid            0.0779 eV
applied potential energy          1.500 eV
Delta E_B                         1.4221 eV
Delta E_K                         -1.2663 eV
Delta alpha                       0.1558 eV
recovered potential energy        1.5000 eV
NEGLECTED EFFECTS
Delta alpha, Si gap 0.1 nm more   0.1251 eV
Delta alpha, Si gap 0.1 nm less   0.2015 eV
SiO2 layer: width, permittivity   0.8 nm, 2.1
Delta alpha with SiO2 layer       -0.0093 eV
field                             2.0 MV/cm
voltage across film               0.80 V
escape lengths photo, Auger       6.0, 2.0 nm
mean depths photo, Auger          1.779, 1.374 nm
alpha error from field            0.0811 eV
charge transfer: gap, hop, U_cv   10.0, 1.5, 3.0 eV
number of screening electrons     12
charge-transfer part of alpha     1.253 eV
twice one-hole relaxation         0.587 eV
W(2) / (4 W(1))                   1.566
kinetic energies photo, Auger     5340, 1390 eV
recoil energies photo, Auger      0.109, 0.028 eV
1s width, phonon energy           0.4, 0.07 eV
1s hole lifetime, phonon period   1.65, 59.1 fs
tests ok
```
